# Steam oxidation of bare and oxide-covered silicon: two final thicknesses: test program

```python
"""Thermal oxidation of silicon, bare and with an existing oxide.

Result under test: the oxide thickness x after time t obeys
    x^2 + A x = x0^2 + A x0 + B t,
which follows from dx/dt = B/(A + 2x), with
    A = 2 D (1/k + 1/h),   B = 2 D Cstar / N1.
x0: initial oxide thickness; D: oxidant diffusivity in the oxide;
k: interface reaction velocity; h: gas-to-oxide transfer velocity;
Cstar: equilibrium oxidant concentration in the oxide;
N1: oxidant molecules built into unit volume of oxide.
Lengths are in micrometres and times in hours unless a name says otherwise.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp

A = 0.2
B = 0.3
duration = 1.0
x_old = 0.1
NM = 1000.0  # nanometres per micrometre


def thickness(x0, t=duration, a=A, b=B):
    """Closed formula for the final oxide thickness."""
    return -a / 2 + np.sqrt(a**2 / 4 + x0**2 + a * x0 + b * t)


# Material inputs (rough typical values)
molar_mass_si = 28.085             # g/mol
molar_mass_oxide = 60.083          # g/mol
density_si = 2.33                  # g/cm3
density_oxide = 2.2                # g/cm3
solubility = 3e19                  # dissolved H2O per cm3 of oxide
oxide_units = density_oxide / molar_mass_oxide * constants.N_A
ratio = solubility / (2 * oxide_units)       # Cstar / N1, two H2O per SiO2
D = B / (2 * ratio)
si_fraction = (molar_mass_si / density_si) / (molar_mass_oxide / density_oxide)

# Microscopic velocities: the gas step is given an arbitrary tenth of the fixed
# resistance; the growth depends only on the sum 1/h + 1/k, not on this split
fixed_resistance = A / (2 * D)
h = 1 / (0.1 * fixed_resistance)
k = 1 / (0.9 * fixed_resistance)


def rate_from_fluxes(x):
    """Solve the three flux balances for Cs, Ci, F in units of Cstar."""
    matrix = np.array([[h, 0.0, 1.0],
                       [D, -D, -x],
                       [0.0, k, -1.0]])
    surface, interface, flux = np.linalg.solve(matrix, [h, 0.0, 0.0])
    return ratio * flux


def grow(x0, t):
    """Integrate growth numerically, using only the flux balances."""
    sol = solve_ivp(lambda time, x: [rate_from_fluxes(x[0])], (0, t), [x0],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[0, -1]


x_bare = thickness(0.0)
x_covered = thickness(x_old)
head_start = (x_old**2 + A * x_old) / B
numeric_bare = grow(0.0, duration)
numeric_covered = grow(x_old, duration)
numeric_head = grow(0.0, head_start)

assert abs(numeric_bare - x_bare) < 1e-7
assert abs(numeric_covered - x_covered) < 1e-7
assert abs(numeric_head - x_old) < 1e-7

# The lead of the covered wafer, compared with the numerical growth
lead = (x_old**2 + A * x_old) / (x_bare + x_covered + A)
assert abs(lead - (numeric_covered - numeric_bare)) < 1e-7
assert lead < x_old

# Growth rates, compared with the flux balances
rates = [B / (A + 2 * x) for x in (0.0, x_bare, x_old, x_covered)]
for x, rate in zip((0.0, x_bare, x_old, x_covered), rates):
    assert abs(rate - rate_from_fluxes(x)) < 1e-9

# Each single-resistance estimate must exceed the numerical growth
linear_only = B / A * duration
parabolic_only = np.sqrt(B * duration)
assert linear_only > numeric_bare and parabolic_only > numeric_bare


def grow_with_storage(x0, r, cells=40):
    """Time-dependent diffusion with a moving interface.

    The oxide starts without dissolved oxidant; the outer surface is held at
    Cstar. The depth is scaled by the current thickness. Oxidant left in newly
    formed oxide is included in the interface balance.
    """
    diffusivity = B / (2 * r)
    velocity = 2 * diffusivity / A
    ds = 1.0 / cells
    s = np.linspace(0, 1, cells + 1)

    def derivative(time, state):
        x = state[-1]
        c = np.empty(cells + 1)
        c[0] = 1.0
        c[1:-1] = state[:-1]
        g = diffusivity / (2 * ds * x)
        source = g * (4 * c[-2] - c[-3])
        linear = velocity + 3 * g
        quadratic = velocity * r
        c[-1] = 2 * source / (linear + np.sqrt(linear**2
                                             + 4 * quadratic * source))
        speed = velocity * r * c[-1]
        curvature = (c[2:] - 2 * c[1:-1] + c[:-2]) / ds**2
        slope = (c[2:] - c[:-2]) / (2 * ds)
        change = diffusivity * curvature / x**2 + s[1:-1] * speed / x * slope
        return np.append(change, speed)

    start = np.append(np.zeros(cells - 1), x0)
    sol = solve_ivp(derivative, (0, duration), start, method="BDF",
                    rtol=1e-8, atol=1e-10)
    assert sol.success
    return sol.y[-1, -1]


# A 1 nm seed stands for the bare wafer, since scaled depth needs x > 0
storage_deficit = []
for seed in (0.001, x_old):
    deficit = thickness(seed) - grow_with_storage(seed, ratio)
    deficit_more = thickness(seed) - grow_with_storage(seed, 10 * ratio)
    assert 0 < deficit < 0.001
    assert 9 < deficit_more / deficit < 11
    storage_deficit.append(deficit)

# Sizes of other neglected effects: change of final thickness
temperature = 1273.15
hotter = temperature + 10
k_ev = constants.k / constants.e
energy_parabolic, energy_linear = 0.78, 2.05     # eV, rough, steam
inverse_step = (1 / temperature - 1 / hotter) / k_ev
b_hot = B * np.exp(energy_parabolic * inverse_step)
linear_hot = B / A * np.exp(energy_linear * inverse_step)
face_factor = 1.7
doping_factor = 2.0
variants = [
    ("10 K hotter", b_hot / linear_hot, b_hot),
    ("pressure 5 % lower", A, 0.95 * B),
    ("(100) face, B/A lower by 1.7", A * face_factor, B),
    ("heavy doping, B/A doubled", A / doping_factor, B),
]


def show(label, value, unit, digits=1):
    print(f"{label}: {value:.{digits}f} {unit}")


show("A", A, "um", 2)
show("B", B, "um2/h", 2)
show("oxidation time", duration, "h", 2)
show("initial oxide on covered wafer", x_old * NM, "nm")
show("linear rate constant B/A", B / A, "um/h", 2)
show("x0^2 + A x0, covered", x_old**2 + A * x_old, "um2", 4)
show("head start tau", head_start, "h", 4)
show("head start tau", head_start * 60, "min", 2)
show("right side, bare", B * duration, "um2", 4)
show("right side, covered", B * (duration + head_start), "um2", 4)
show("square root, bare", x_bare + A / 2, "um", 5)
show("square root, covered", x_covered + A / 2, "um", 5)
show("FINAL bare", x_bare * NM, "nm")
show("FINAL bare", x_bare, "um", 4)
show("FINAL covered", x_covered * NM, "nm")
show("FINAL covered", x_covered, "um", 4)
show("numerical growth, bare", numeric_bare * NM, "nm")
show("numerical growth, covered", numeric_covered * NM, "nm")
show("bare wafer after tau", numeric_head * NM, "nm")
show("final lead of covered wafer", lead * NM, "nm")
show("oxide added on covered wafer", (x_covered - x_old) * NM, "nm")
show("wrong sum: bare result + old oxide", (x_bare + x_old) * NM, "nm")
for name, rate in zip(("bare start", "bare end", "covered start",
                       "covered end"), rates):
    show("growth rate, " + name, rate * NM, "nm/h", 0)
show("linear-only estimate, bare", linear_only * NM, "nm", 0)
show("parabolic-only estimate, bare", parabolic_only * NM, "nm")
show("diffusion share of resistance, bare end",
     100 * 2 * x_bare / (A + 2 * x_bare), "%")
show("density Si (input)", density_si, "g/cm3", 2)
show("density SiO2 (input)", density_oxide, "g/cm3", 2)
show("Si consumed per oxide thickness", si_fraction, "(ratio)", 3)
show("Si consumed in the hour, bare", si_fraction * x_bare * NM, "nm")
show("Si consumed in the hour, covered",
     si_fraction * (x_covered - x_old) * NM, "nm")
print(f"dissolved H2O (rough input): {solubility:.1e} cm^-3")
print(f"Cstar/N1: {ratio:.2e} (ratio)")
show("storage deficit, 1 nm seed", storage_deficit[0] * NM, "nm", 3)
show("storage deficit, covered", storage_deficit[1] * NM, "nm", 3)
show("2 nm native film, change of bare result",
     (thickness(0.002) - x_bare) * NM, "nm", 2)
show("20 nm fast offset, change of bare result",
     (thickness(0.020) - x_bare) * NM, "nm", 2)
show("temperature (rough)", temperature, "K", 0)
show("activation energy of B (rough)", energy_parabolic, "eV", 2)
show("activation energy of B/A (rough)", energy_linear, "eV", 2)
for name, a_new, b_new in variants:
    change_bare = (thickness(0.0, a=a_new, b=b_new) - x_bare) * NM
    change_covered = (thickness(x_old, a=a_new, b=b_new) - x_covered) * NM
    print(f"{name}: bare {change_bare:+.1f} nm, "
          f"covered {change_covered:+.1f} nm")
print("verified")
```

Running it gives:

```
A: 0.20 um
B: 0.30 um2/h
oxidation time: 1.00 h
initial oxide on covered wafer: 100.0 nm
linear rate constant B/A: 1.50 um/h
x0^2 + A x0, covered: 0.0300 um2
head start tau: 0.1000 h
head start tau: 6.00 min
right side, bare: 0.3000 um2
right side, covered: 0.3300 um2
square root, bare: 0.55678 um
square root, covered: 0.58310 um
FINAL bare: 456.8 nm
FINAL bare: 0.4568 um
FINAL covered: 483.1 nm
FINAL covered: 0.4831 um
numerical growth, bare: 456.8 nm
numerical growth, covered: 483.1 nm
bare wafer after tau: 100.0 nm
final lead of covered wafer: 26.3 nm
oxide added on covered wafer: 383.1 nm
wrong sum: bare result + old oxide: 556.8 nm
growth rate, bare start: 1500 nm/h
growth rate, bare end: 269 nm/h
growth rate, covered start: 750 nm/h
growth rate, covered end: 257 nm/h
linear-only estimate, bare: 1500 nm
parabolic-only estimate, bare: 547.7 nm
diffusion share of resistance, bare end: 82.0 %
density Si (input): 2.33 g/cm3
density SiO2 (input): 2.20 g/cm3
Si consumed per oxide thickness: 0.441 (ratio)
Si consumed in the hour, bare: 201.6 nm
Si consumed in the hour, covered: 169.1 nm
dissolved H2O (rough input): 3.0e+19 cm^-3
Cstar/N1: 6.80e-04 (ratio)
storage deficit, 1 nm seed: 0.058 nm
storage deficit, covered: 0.061 nm
2 nm native film, change of bare result: 0.36 nm
20 nm fast offset, change of bare result: 3.94 nm
temperature (rough): 1273 K
activation energy of B (rough): 0.78 eV
activation energy of B/A (rough): 2.05 eV
10 K hotter: bare +22.3 nm, covered +20.3 nm
pressure 5 % lower: bare -13.6 nm, covered -13.0 nm
(100) face, B/A lower by 1.7: bare -53.3 nm, covered -42.4 nm
heavy doping, B/A doubled: bare +43.2 nm, covered +34.8 nm
verified
```
